**Yang's bound on the largest eigenvalue of the fermion two-particle density matrix**

For N fermions in M spin orbitals, with Γ_{ij,kl} = ⟨a†_k a†_l a_j a_i⟩ of trace N(N−1), the largest eigenvalue λ obeys λ ≤ Λ(N,M) = N(M−N+2)/M, and for N = 2n, M = 2m the uniform geminal power (Σ_k a†_k a†_k̄)ⁿ|0⟩ reaches it; for odd N or M the suprema are Λ(N,M−1), Λ(N−1,M−1) or Λ(N−1,M−2). The program builds Γ from signed fermion operators and asserts the canonical form B = √2 Σ c_k b_k of random geminals, the agreement of the spectrum of B†B with the union of hard-core pair blocks, and the two Cauchy–Schwarz estimates n − (n−1)w and (m−n+1)w, where w is the mean geminal weight on occupied levels. An alternating maximisation over geminal and state from random starts is asserted to reach the stated suprema for ten (N,M) pairs and, for even N ≥ 4 and even M, to end in the uniform geminal power. It also asserts the spectrum of that state, Λ once and μ = 2N(N−2)/(M(M−2)) for all other antisymmetric geminals, the value Λ(N̄) − Var N/M for the uniform BCS state, and the leading-order deficit 8ε²(n−1)(m−n+1)/m² of the pairing model H = Σ 2ε_k N_k − G S₊S₋, with ε² (printed as eps^2) the first-order admixed weight. For m = 12, n = 6 and G = 0.001 hartree the output shows λ rising from 2.227 at level spacing d = 0.004 hartree to the bound 7 at d = 0, where E₀ = −0.042 hartree. The half-filled uniform BCS state gives λ = 6.5.

## Check in Python

```python
# Yang's bound. N fermions in M spin orbitals,
#   Gamma_{ij,kl} = <a+_k a+_l a_j a_i>, trace N(N-1), largest eigenvalue lam.
# Claim: lam <= Lam(N,M) = N(M-N+2)/M; for N=2n, M=2m it is reached by the uniform
# geminal power (sum_k b+_k)^n|0>, b+_k = a+_k a+_kbar. Sharp values for odd cases:
# Lam(N,M-1) (N even, M odd), Lam(N-1,M-1) (both odd), Lam(N-1,M-2) (N odd, M even).
# g: normalized antisymmetric geminal, B = sum conj(g_ij) a_j a_i = sqrt2 P,
# P = sum c_k b_k, w = mean weight sum_{k in S} c_k^2 of the occupied pair levels.
# Model: H = sum 2 eps_k N_k - G S+S-, eps_k = d (k-(m+1)/2). Energies in hartree.
import numpy as np
import sympy as sp
from itertools import combinations
from functools import lru_cache
from math import comb, factorial
from scipy.constants import physical_constants

rng = np.random.default_rng(7)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

def Lam(N, M):
    return N * (M - N + 2) / M

def sharp(N, M):
    if N % 2 == 0:
        return Lam(N, M - M % 2)
    return Lam(N - 1, M - 1) if M % 2 else Lam(N - 1, M - 2)

@lru_cache(None)
def basis(M, N):
    return list(combinations(range(M), N))

@lru_cache(None)
def lower(M, N, signed):
    # [i, final, initial]; signed: fermion a_i, unsigned: hard-core pair b_i
    index = {T: t for t, T in enumerate(basis(M, N - 1))}
    out = np.zeros((M, len(index), comb(M, N)))
    for s, S in enumerate(basis(M, N)):
        for p, i in enumerate(S):
            out[i, index[S[:p] + S[p + 1:]], s] = (-1) ** p if signed else 1
    return out

@lru_cache(None)
def two_lower(M, N):
    A = np.matmul(lower(M, N - 1, True)[None], lower(M, N, True)[:, None])
    return A.reshape(M * M, A.shape[2], A.shape[3])  # a_j a_i at index i*M+j

def gamma2(M, N, psi):
    A = two_lower(M, N)
    X = A @ psi.real + 1j * (A @ psi.imag)
    return X @ X.conj().T

def Bmat(M, N, g):
    A = two_lower(M, N)
    f = g.reshape(-1)
    return np.tensordot(f.real, A, 1) - 1j * np.tensordot(f.imag, A, 1)

def cvec(*shape):
    z = rng.normal(size=shape) + 1j * rng.normal(size=shape)
    return z / np.linalg.norm(z)

def random_geminal(M):
    z = cvec(M, M)
    z = z - z.T
    return z / np.linalg.norm(z)

def geminal_power(M, N, g):
    v = np.ones(1, complex)
    for K in range(2, N + 1, 2):
        v = Bmat(M, K, g).conj().T @ v
    return v

# symbolic algebra
Ns, Ms, x, y, n_, m_, w_ = sp.symbols("N M x y n m w", positive=True)
h = 2 + x * y / (x + y + 2)
assert sp.simplify(h.subs({x: Ns - 2, y: Ms - Ns}) - Ns * (Ms - Ns + 2) / Ms) == 0
assert sp.simplify(sp.diff(h, x) - y * (y + 2) / (x + y + 2) ** 2) == 0
mix = ((m_ - n_ + 1) * (n_ - (n_ - 1) * w_) + (n_ - 1) * (m_ - n_ + 1) * w_) / m_
assert sp.simplify(2 * mix - (Ns * (Ms - Ns + 2) / Ms).subs({Ns: 2 * n_, Ms: 2 * m_})) == 0

# trace, positivity, quadratic form, canonical form, block structure
for N, M in [(4, 8), (3, 8), (4, 7), (3, 7)]:
    psi, g = cvec(comb(M, N)), random_geminal(M)
    Gm, B = gamma2(M, N, psi), Bmat(M, N, g)
    assert abs(np.trace(Gm).real - N * (N - 1)) < 1e-10
    assert np.linalg.eigvalsh(Gm)[0] > -1e-12
    f = g.reshape(-1)
    assert abs(f.conj() @ Gm @ f - np.linalg.norm(B @ psi) ** 2) < 1e-12
    ev, vec = np.linalg.eigh(g @ g.conj().T)
    ev, vec = ev[::-1], vec[:, ::-1]
    m = M // 2
    s = np.sqrt(ev[0:2 * m:2])
    u = vec[:, 0:2 * m:2]
    v = -(g @ u.conj()) / s
    U = np.hstack([u, v, vec[:, 2 * m:]])
    assert np.allclose(U.conj().T @ U, np.eye(M), atol=1e-9)
    assert np.allclose((u * s) @ v.T - (v * s) @ u.T, g, atol=1e-10)
    c = np.sqrt(2) * s
    assert abs(c @ c - 1) < 1e-12
    spec = []
    for eta in range(M % 2 + 1):
        for nu in range(m + 1):
            rest = N - nu - eta
            if rest < 0 or rest % 2 or rest // 2 > m - nu:
                continue
            for V in combinations(range(m), nu):
                if rest == 0:
                    e = [0.0]
                else:
                    P = np.tensordot(np.delete(c, list(V)), lower(m - nu, rest // 2, False), 1)
                    e = list(np.linalg.eigvalsh(2 * P.T @ P))
                spec += e * 2 ** nu
    assert np.allclose(sorted(spec), np.linalg.eigvalsh(B.conj().T @ B), atol=1e-10)

# the two Cauchy-Schwarz inequalities
def schwarz(m, n, c, psi):
    b = lower(m, n, False)
    Y = b @ psi
    free, occ = b.sum(2), b.sum(1)
    val = np.linalg.norm(c @ Y) ** 2
    mid1 = ((c ** 2 @ free) * (abs(Y) ** 2).sum(0)).sum()
    mid2 = (free.sum(0) * (c ** 2 @ abs(Y) ** 2)).sum()
    w = (c ** 2 @ occ) @ abs(psi) ** 2
    assert abs(mid1 - (n - (n - 1) * w)) < 1e-11 and abs(mid2 - (m - n + 1) * w) < 1e-11
    assert val <= mid1 + 1e-12 and val <= mid2 + 1e-12
    assert 2 * val <= Lam(2 * n, 2 * m) + 1e-12
    return val, w, mid1, mid2

def best_psi(m, n, c):
    P = np.tensordot(c, lower(m, n, False), 1)
    return np.linalg.eigh(P.T @ P)[1][:, -1]

for m in range(2, 8):
    for n in range(1, m + 1):
        for spread in (0.0, 0.01, 0.3, 0.95):
            c = 1 + spread * rng.uniform(-1, 1, m)
            c /= np.linalg.norm(c)
            schwarz(m, n, c, cvec(comb(m, n)))
            val = schwarz(m, n, c, best_psi(m, n, c))[0]
            if spread == 0:
                assert abs(2 * val - Lam(2 * n, 2 * m)) < 1e-11
            elif 2 <= n <= m - 1:
                assert 2 * val < Lam(2 * n, 2 * m) - 1e-9
c = np.sqrt([0.4, 0.3, 0.2, 0.1])
val, w, b1, b2 = schwarz(4, 2, c, best_psi(4, 2, c))
print("small case m=4 n=2, c^2 =", np.round(c ** 2, 3), "(all dimensionless)")
print(f"  best |P psi|^2 = {val:.6f}, w = {w:.6f}, n/m = {2/4:.3f}")
print(f"  bound I = {b1:.6f}, bound II = {b2:.6f}, Lam/2 = {Lam(4,8)/2:.6f}")

# supremum over all states by alternating maximisation in the fermion Fock sector
print("numerical supremum of lam (dimensionless):  N  M  found  sharp  Yang")
for N, M in [(2, 6), (4, 6), (4, 8), (6, 8), (4, 10), (3, 8), (5, 8), (4, 7), (4, 9), (5, 9)]:
    best = (0.0, None, None)
    for start in range(3):
        g, old = random_geminal(M), 0.0
        for it in range(200):
            psi = np.linalg.svd(Bmat(M, N, g), full_matrices=False)[2][0].conj()
            ev, vec = np.linalg.eigh(gamma2(M, N, psi))
            lam, g = ev[-1], vec[:, -1].reshape(M, M)
            assert old - 1e-10 <= lam <= sharp(N, M) + 1e-10
            if lam - old < 1e-13:
                break
            old = lam
        if lam > best[0]:
            best = (lam, g, psi)
    lam, g, psi = best
    assert abs(lam - sharp(N, M)) < 1e-8 and lam <= Lam(N, M) + 1e-10
    if N % 2 == 0 and M % 2 == 0 and N >= 4:
        assert np.allclose(np.linalg.svd(g)[1], M ** -0.5, atol=1e-5)
        agp = geminal_power(M, N, g)
        assert abs(abs(agp.conj() @ psi) / np.linalg.norm(agp) - 1) < 1e-8
    elif N > 2:
        assert lam < Lam(N, M) - 1e-3
    print(f"  {N} {M:2d}  {lam:.6f}  {sharp(N,M):.6f}  {Lam(N,M):.6f}")

# uniform geminal power in random paired bases: norm, one-body matrix, full spectrum
def uniform_geminal(M):
    Q = np.linalg.qr(cvec(M, M))[0]
    u, v = Q[:, :M // 2], Q[:, M // 2:]
    return (u @ v.T - v @ u.T) / np.sqrt(M)

for N, M in [(4, 8), (6, 8), (4, 10)]:
    n, m = N // 2, M // 2
    agp = geminal_power(M, N, uniform_geminal(M))
    nrm2 = np.linalg.norm(agp) ** 2
    assert abs(nrm2 * (m / 2) ** n / (factorial(n) ** 2 * comb(m, n)) - 1) < 1e-10
    agp = agp / np.sqrt(nrm2)
    X1 = lower(M, N, True) @ agp
    assert np.allclose(X1 @ X1.conj().T, N / M * np.eye(M), atol=1e-10)
    G1 = gamma2(M, N, agp)
    ev = np.linalg.eigvalsh(G1)[::-1]
    mu = 2 * N * (N - 2) / (M * (M - 2))
    assert abs(ev[0] - Lam(N, M)) < 1e-10
    assert np.allclose(ev[1:comb(M, 2)], mu, atol=1e-10)
    assert np.allclose(ev[comb(M, 2):], 0, atol=1e-10)
    other = geminal_power(M, N, uniform_geminal(M))
    Gmix = 0.5 * G1 + 0.5 * gamma2(M, N, other / np.linalg.norm(other))
    assert np.linalg.eigvalsh(Gmix)[-1] < Lam(N, M) - 1e-3
    print(f"uniform power N={N} M={M}: lam = {ev[0]:.6f}, mu = {ev[1]:.6f} x {comb(M,2)-1}")

# seniority-zero states: pair block plus diagonal entries, against full Fock space
def seniority_zero_spectrum(m, n, psi):
    b = lower(m, n, False)
    Y = b @ psi
    ev, vec = np.linalg.eigh(2 * Y @ Y.conj().T)
    occ = b.sum(1)
    NN = (occ * abs(psi) ** 2) @ occ.T
    return ev, vec[:, -1], 2 * NN[np.triu_indices(m, 1)]

psi = cvec(comb(4, 2))
full = np.zeros(comb(8, 4), complex)
for amp, S in zip(psi, basis(4, 2)):
    full[basis(8, 4).index(tuple(o for k in S for o in (2 * k, 2 * k + 1)))] = amp
ev, _, diag = seniority_zero_spectrum(4, 2, psi)
pred = sorted(list(ev) + list(diag) * 4 + [0.0] * (64 - 28))
assert np.allclose(pred, np.linalg.eigvalsh(gamma2(8, 4, full)), atol=1e-11)

# pairing model
def pairing(m, n, d, G):
    b = lower(m, n, False)
    eps = d * (np.arange(1, m + 1) - (m + 1) / 2)
    Sm = b.sum(0)
    E, V = np.linalg.eigh(np.diag(2 * eps @ b.sum(1)) - G * Sm.T @ Sm)
    psi = V[:, 0]
    ev, cbest, diag = seniority_zero_spectrum(m, n, psi)
    lam = max(ev[-1], diag.max())
    assert lam <= Lam(2 * n, 2 * m) + 1e-10
    return E[0], E[1] - E[0], lam, abs(cbest), psi.sum() ** 2 / len(psi), ev, eps

def deficit(m, n, G, eps):
    e2 = 4 * ((eps - eps.mean()) ** 2).sum() * n * (m - n) / (m * (m - 1) * (G * m) ** 2)
    return e2, 8 * e2 * (n - 1) * (m - n + 1) / m ** 2

m, n, G = 12, 6, 1e-3
print(f"pairing model: m={m} n={n} M={2*m} N={2*n} dim={comb(m,n)} G={G} Ha = {1e3*G*HARTREE_EV:.2f} meV")
print(f"  Yang bound Lam = {Lam(2*n,2*m):.6f}, trace N(N-1) = {2*n*(2*n-1)}")
lam0 = pairing(m, n, 1e-3, 0.0)[2]
assert abs(lam0 - 2) < 1e-10
print(f"  G=0 Fermi sea: lam = {lam0:.6f}")
print("  d(Ha)   E0(Ha)      lam     lam/Lam  c_min  c_max  overlap^2")
for d in (4e-3, 2e-3, 1e-3, 5e-4, 1e-4, 0.0):
    E0, gap, lam, cb, ov, ev, eps = pairing(m, n, d, G)
    print(f"  {d:.4f} {E0:10.6f} {lam:9.6f} {lam/Lam(2*n,2*m):7.4f} {cb.min():.4f} {cb.max():.4f} {ov:.6f}")
    if d > 0:
        assert lam < Lam(2 * n, 2 * m) - 1e-6
    if d == 1e-4:
        e2, de = deficit(m, n, G, eps)
        print(f"    d=0.0001 Ha: eps^2 = {e2:.6f}, deficit exact {Lam(2*n,2*m)-lam:.6f}, leading {de:.6f}")
assert abs(E0 + G * n * (m - n + 1)) < 1e-12 and abs(gap - G * m) < 1e-12
assert abs(lam - Lam(2 * n, 2 * m)) < 1e-10 and abs(ov - 1) < 1e-10
assert abs((ev[-1] - ev[-2]) / 2 - n * (m - n) / (m - 1)) < 1e-10
print(f"  d=0: E0 = {E0:.6f} Ha = {E0*HARTREE_EV:.4f} eV, pair-space gap = {gap:.6f} Ha")
print(f"  d=0: mu = {ev[-2]:.6f}, 1/sqrt(m) = {m**-0.5:.4f}")
# leading-order law: relative corrections scale as (d/G)^2, here below 1e-4
for mm, nn in [(12, 6), (8, 2), (9, 6)]:
    r = pairing(mm, nn, G / 100, G)
    exact, lead = Lam(2 * nn, 2 * mm) - r[2], deficit(mm, nn, G, r[6])[1]
    assert abs(exact / lead - 1) < 5e-3
    print(f"  d=G/100, m={mm} n={nn}: deficit exact {exact:.5e}, leading {lead:.5e}")

# uniform BCS product state in the 2^m pair space
idx = np.arange(2 ** m)
pairs = sum((idx >> k) & 1 for k in range(m))
for v2 in (0.5, 1 / 3):
    psi = np.sqrt(v2) ** pairs * np.sqrt(1 - v2) ** (m - pairs)
    Y = np.array([np.where((idx >> k) & 1, 0.0, psi[idx | (1 << k)]) for k in range(m)])
    lam = np.linalg.eigvalsh(2 * Y @ Y.T)[-1]
    Nbar = psi ** 2 @ (2 * pairs)
    var = psi ** 2 @ (2 * pairs) ** 2 - Nbar ** 2
    assert abs(lam - (Lam(Nbar, 2 * m) - var / (2 * m))) < 1e-10
    assert lam > 2 * v2 ** 2
    print(f"BCS v^2={v2:.4f}: Nbar = {Nbar:.4f}, VarN = {var:.4f}, lam = {lam:.6f}, Lam(Nbar) = {Lam(Nbar,2*m):.6f}")

nu_ = sp.symbols("nu", positive=True)
limit = sp.limit((Ms - nu_ * Ms + 2) / Ms, Ms, sp.oo)
assert sp.simplify(limit - (1 - nu_)) == 0
print(f"half filling Lam/N: M=24 {Lam(12,24)/12:.4f}, M=2400 {Lam(1200,2400)/1200:.4f}, limit {float(limit.subs(nu_, 0.5)):.4f}")
print("checks complete")
```

Output:

```
small case m=4 n=2, c^2 = [0.4 0.3 0.2 0.1] (all dimensionless)
  best |P psi|^2 = 1.445087, w = 0.537568, n/m = 0.500
  bound I = 1.462432, bound II = 1.612703, Lam/2 = 1.500000
numerical supremum of lam (dimensionless):  N  M  found  sharp  Yang
  2  6  2.000000  2.000000  2.000000
  4  6  2.666667  2.666667  2.666667
  4  8  3.000000  3.000000  3.000000
  6  8  3.000000  3.000000  3.000000
  4 10  3.200000  3.200000  3.200000
  3  8  2.000000  2.000000  2.625000
  5  8  2.666667  2.666667  3.125000
  4  7  2.666667  2.666667  2.857143
  4  9  3.000000  3.000000  3.111111
  5  9  3.000000  3.000000  3.333333
uniform power N=4 M=8: lam = 3.000000, mu = 0.333333 x 27
uniform power N=6 M=8: lam = 3.000000, mu = 1.000000 x 27
uniform power N=4 M=10: lam = 3.200000, mu = 0.200000 x 44
pairing model: m=12 n=6 M=24 N=12 dim=924 G=0.001 Ha = 27.21 meV
  Yang bound Lam = 7.000000, trace N(N-1) = 132
  G=0 Fermi sea: lam = 2.000000
  d(Ha)   E0(Ha)      lam     lam/Lam  c_min  c_max  overlap^2
  0.0040  -0.151416  2.227139  0.3182 0.0502 0.5564 0.009323
  0.0020  -0.082322  3.350567  0.4787 0.1159 0.4412 0.070819
  0.0010  -0.054039  5.396813  0.7710 0.1996 0.3365 0.392918
  0.0005  -0.045184  6.511842  0.9303 0.2515 0.3042 0.770816
  0.0001  -0.042130  6.979002  0.9970 0.2836 0.2924 0.989243
    d=0.0001 Ha: eps^2 = 0.010833, deficit exact 0.020998, leading 0.021065
  0.0000  -0.042000  7.000000  1.0000 0.2887 0.2887 1.000000
  d=0: E0 = -0.042000 Ha = -1.1429 eV, pair-space gap = 0.012000 Ha
  d=0: mu = 0.454545, 1/sqrt(m) = 0.2887
  d=G/100, m=12 n=6: deficit exact 2.10641e-04, leading 2.10648e-04
  d=G/100, m=8 n=2: deficit exact 4.92185e-05, leading 4.92188e-05
  d=G/100, m=9 n=6: deficit exact 1.46315e-04, leading 1.46319e-04
BCS v^2=0.5000: Nbar = 12.0000, VarN = 12.0000, lam = 6.500000, Lam(Nbar) = 7.000000
BCS v^2=0.3333: Nbar = 8.0000, VarN = 10.6667, lam = 5.555556, Lam(Nbar) = 6.000000
half filling Lam/N: M=24 0.5833, M=2400 0.5008, limit 0.5000
checks complete
```
